# Threading density from centimetre-long misfit dislocations: test program

```python
"""
Result under test: two orthogonal arrays of 60-degree misfit dislocations that
relieve the strain delta in a (001) film imply the threading density
    rho = 2 * m * delta / (b_edge * L),    b_edge = b / 2,
b: Burgers vector length, L: mean misfit segment length,
m: mean number of segment ends that thread to the film surface,
   each by a thread of its own.
On a square wafer of side W, with arms gliding a distance g <= W from uniformly
distributed half-loop sources and lost on reaching the edge, the density
averaged over the whole wafer, for a mean relief delta, becomes
    rho = 2*delta/(b_edge*g) * (1 - g/W) / (1 - g/(2*W)).
All lengths are in angstrom; areal densities are also converted to cm^-2.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq

CM = constants.centi / constants.angstrom      # angstrom in one centimetre
burgers = 4.0
relief = 0.01
segment = 1.0 * CM
lattice = burgers * np.sqrt(2.0)
b_edge = burgers / 2.0
spacing = b_edge / relief
line_density = 2.0 * relief / b_edge


def interior_density(ends, length):
    return 2.0 * ends * relief / (b_edge * length)


def wafer_density(reach, side):
    return (2.0 * relief / (b_edge * reach)
            * (1.0 - reach / side) / (1.0 - reach / (2.0 * side)))


# Burgers vectors: enumerate a/2<110> and select the 60-degree glide type
all_burgers = [lattice / 2.0 * np.array(v)
               for v in itertools.product((-1, 0, 1), repeat=3)
               if np.count_nonzero(v) == 2]
assert len(all_burgers) == 12
normal = np.array([0.0, 0.0, 1.0])
arrays = []
for direction in ([1, 1, 0], [1, -1, 0]):
    line = np.array(direction) / np.sqrt(2.0)
    across = np.cross(normal, line)
    chosen = []
    for vector in all_burgers:
        cosine = abs(vector @ line) / np.linalg.norm(vector)
        if abs(cosine - 0.5) < 1e-10 and vector @ across > 0:
            assert abs(vector @ across - b_edge) < 1e-10
            plane = np.abs(np.cross(line, vector))
            assert np.ptp(plane) < 1e-10       # glide plane is of type {111}
            chosen.append(vector)
    assert len(chosen) == 4
    arrays.append((across, np.array(chosen)))


# Elastic strain of a long periodic array, summed dislocation by dislocation
def array_strain(height, component, poisson):
    """In-plane normal strain across the lines, plane strain, isotropic."""
    x = (np.arange(-200000, 200001) + 0.3) * spacing
    z = height
    r4 = (x * x + z * z) ** 2
    if component == "in-plane":
        s_xx = -z * (3 * x * x + z * z) / r4
        s_zz = z * (x * x - z * z) / r4
    else:
        s_xx = x * (x * x - z * z) / r4
        s_zz = x * (x * x + 3 * z * z) / r4
    total = np.sum((1 - poisson) * s_xx - poisson * s_zz)
    return total / (4 * np.pi * (1 - poisson))  # per unit Burgers component


for poisson in (0.2, 0.35):
    upper = array_strain(3 * spacing, "in-plane", poisson)
    lower = array_strain(-3 * spacing, "in-plane", poisson)
    strain_jump = b_edge * abs(upper - lower)
    assert abs(strain_jump / relief - 1.0) < 1e-4   # finite array length
    b_normal = lattice / 2.0
    stray = b_normal * array_strain(3 * spacing, "normal", poisson)
    assert abs(stray) < 1e-4 * relief

# Random network with its area set by the density formula: tests the counting
# of ends and the averaging over lengths and Burgers vectors
rng = np.random.default_rng(7)
per_array = 200000
rho_loops = interior_density(2, segment)
network_area = 2 * (2 * per_array) / rho_loops      # two ends per segment
network_strain = np.zeros((3, 3))
for across, vectors in arrays:
    lengths = rng.exponential(segment, per_array)
    picks = vectors[rng.integers(0, 4, per_array)]
    network_strain += np.outer(across, lengths @ picks) / network_area
network_strain = 0.5 * (network_strain + network_strain.T)
target_strain = relief * np.diag([1.0, 1.0, 0.0])
# sampling noise of a few tenths of a per cent is expected
assert np.max(np.abs(network_strain - target_strain)) < 0.02 * relief


# Wafer edge: follow the two arms from evenly distributed source positions
def counted_density(reach, side, sources=200000):
    start = (np.arange(sources) + 0.5) * side / sources
    room = np.concatenate((start, side - start))
    travelled = np.minimum(room, reach)
    surviving = np.count_nonzero(room > reach) / sources
    mean_length = travelled.sum() / sources
    sources_per_area = relief / (b_edge * mean_length)  # in each array
    return 2.0 * sources_per_area * surviving


side_small, side_large = 1.0 * CM, 10.0 * CM
reach = segment / 2.0
for fraction in (0.05, 0.5, 0.95):
    count = counted_density(fraction * side_large, side_large)
    formula = wafer_density(fraction * side_large, side_large)
    assert abs(count / formula - 1.0) < 1e-3        # discrete source grid
assert counted_density(side_large, side_large) == 0.0
assert abs(counted_density(reach, 1000 * CM) / rho_loops - 1.0) < 2e-3

rho_target = 1.0e4 / CM**2
needed_reach = brentq(lambda g: wafer_density(g, side_large) - rho_target,
                      0.01 * side_large, side_large)
assert abs(counted_density(needed_reach, side_large) / rho_target - 1) < 1e-3
eta = 1.0 - needed_reach / side_large
eta_density = 4 * relief * eta / (b_edge * side_large * (1 - eta**2))
assert abs(eta_density / counted_density(needed_reach, side_large) - 1) < 1e-3
needed_length = 4.0 * relief / (b_edge * rho_target)
rho_inherited = interior_density(1, segment)
rho_small = wafer_density(reach, side_small)
rho_large = wafer_density(reach, side_large)

print(f"Burgers vector length b = {burgers:.3f} angstrom")
print(f"cubic lattice constant a = {lattice:.3f} angstrom")
print(f"in-plane edge component b_e = {b_edge:.3f} angstrom")
print(f"relieved strain delta = {relief:.4f} (dimensionless)")
print(f"segment length L = {segment:.3e} angstrom = {segment/CM:.2f} cm")
print(f"line spacing p in each array = {spacing:.1f} angstrom")
print(f"lines crossed in 1 cm, each array = {CM/spacing:.3e} (number)")
print(f"line length per area, both arrays = {line_density:.4e} angstrom^-1")
print(f"strain jump from summed fields = {strain_jump:.6f} (dimensionless)")
print(f"network strain xx = {network_strain[0, 0]:.5f} (dimensionless)")
print(f"network strain yy = {network_strain[1, 1]:.5f} (dimensionless)")
print(f"network shear xy = {network_strain[0, 1]:.2e} (dimensionless)")
print(f"segments in network sample = {2*per_array} (number)")
for label, rho in (("half-loops, m=2", rho_loops),
                   ("inherited threads, m=1", rho_inherited),
                   ("wafer side 1 cm", rho_small),
                   ("wafer side 10 cm", rho_large)):
    print(f"density, {label} = {rho:.3e} angstrom^-2 = {rho*CM**2:.3e} cm^-2")
print(f"length rho^(-1/2), m=2 = {rho_loops**-0.5:.3e} angstrom")
print(f"arm reach g on both wafers = {reach:.3e} angstrom")
print(f"edge factor, side 1 cm = {rho_small/rho_loops:.4f} (dimensionless)")
print(f"edge factor, side 10 cm = {rho_large/rho_loops:.4f} (dimensionless)")
print(f"target density = {rho_target:.3e} angstrom^-2 = "
      f"{rho_target*CM**2:.3e} cm^-2")
print(f"interior segment length for target = {needed_length:.3e} angstrom = "
      f"{needed_length/CM:.1f} cm")
print(f"reach for target, side 10 cm = {needed_reach:.4e} angstrom = "
      f"{needed_reach/CM:.3f} cm")
print(f"eta = 1 - g/W for target = {eta:.5f} (dimensionless)")
print("PASS")
```

Output:

```
Burgers vector length b = 4.000 angstrom
cubic lattice constant a = 5.657 angstrom
in-plane edge component b_e = 2.000 angstrom
relieved strain delta = 0.0100 (dimensionless)
segment length L = 1.000e+08 angstrom = 1.00 cm
line spacing p in each array = 200.0 angstrom
lines crossed in 1 cm, each array = 5.000e+05 (number)
line length per area, both arrays = 1.0000e-02 angstrom^-1
strain jump from summed fields = 0.010000 (dimensionless)
network strain xx = 0.01001 (dimensionless)
network strain yy = 0.00997 (dimensionless)
network shear xy = -2.84e-06 (dimensionless)
segments in network sample = 400000 (number)
density, half-loops, m=2 = 2.000e-10 angstrom^-2 = 2.000e+06 cm^-2
density, inherited threads, m=1 = 1.000e-10 angstrom^-2 = 1.000e+06 cm^-2
density, wafer side 1 cm = 1.333e-10 angstrom^-2 = 1.333e+06 cm^-2
density, wafer side 10 cm = 1.949e-10 angstrom^-2 = 1.949e+06 cm^-2
length rho^(-1/2), m=2 = 7.071e+04 angstrom
arm reach g on both wafers = 5.000e+07 angstrom
edge factor, side 1 cm = 0.6667 (dimensionless)
edge factor, side 10 cm = 0.9744 (dimensionless)
target density = 1.000e-12 angstrom^-2 = 1.000e+04 cm^-2
interior segment length for target = 2.000e+10 angstrom = 200.0 cm
reach for target, side 10 cm = 9.5012e+08 angstrom = 9.501 cm
eta = 1 - g/W for target = 0.04988 (dimensionless)
PASS
```
